# Polar Optical Phonon Scattering Rate and Its Emission Threshold in Parabolic Bands

**Q.** You want the rate at which lattice vibrations scatter an electron in a polar crystal. Before any formula, what is being assumed?

**A.** The electron sits in an isotropic parabolic band with kinetic energy $E=\hbar^2k^2/2m$, measured from the band edge. It couples to one branch of longitudinal optical (LO) phonons, all with the same energy $\hbar\omega$. The phonons are in equilibrium at temperature $T$, so each mode holds on average

$$N=\frac{1}{e^{\hbar\omega/k_BT}-1}$$

quanta. Other electrons are so few that they neither screen the interaction nor fill the final states. I work to lowest order in the coupling, in SI units. In a crystal of volume $V$ the interaction is

$$H_{\rm int}=\sum_{\mathbf q}M_q\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right),$$

where $a_{\mathbf q}$ removes a phonon of wavevector $\mathbf q$. The phases of the operators are chosen to make $M_q$ real. The interaction does not act on spin.

**Q.** Everything now hangs on $M_q$. How do you find it without a microscopic model of the ions?

**A.** I use the known dielectric response. Two fixed electrons a distance $\mathbf r$ apart repel with strength $1/\varepsilon_\infty$ if only the bound electrons respond, and with strength $1/\varepsilon_s$ if the ions have also moved. The phonons must supply the difference.

For one mode, let $\rho=e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}$. Leaving out the zero-point energy, completing the square gives

$$\hbar\omega a^\dagger a+M_q(\rho a+\rho^*a^\dagger)=\hbar\omega\left(a^\dagger+\frac{M_q\rho}{\hbar\omega}\right)\left(a+\frac{M_q\rho^*}{\hbar\omega}\right)-\frac{M_q^2|\rho|^2}{\hbar\omega}.$$

The first term on the right is a displaced oscillator with the old spectrum, so the last term is the energy shift. Since $|\rho|^2=2+2\cos(\mathbf q\cdot\mathbf r)$, the part that depends on the separation is $-2M_q^2\cos(\mathbf q\cdot\mathbf r)/\hbar\omega$.

The Coulomb energy in a medium of relative permittivity $\varepsilon$ is

$$\frac{e^2}{4\pi\varepsilon_0\varepsilon r}=\frac1V\sum_{\mathbf q}\frac{e^2}{\varepsilon_0\varepsilon q^2}\cos(\mathbf q\cdot\mathbf r).$$

Matching the coefficients of the cosine requires

$$\frac{e^2}{\varepsilon_0\varepsilon_\infty Vq^2}-\frac{2M_q^2}{\hbar\omega}=\frac{e^2}{\varepsilon_0\varepsilon_sVq^2},$$

and therefore

$$M_q^2=\frac{e^2\hbar\omega\,\kappa}{2\varepsilon_0Vq^2},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$

**Q.** That argument used charges at rest. Your electron moves.

**A.** $M_q$ is the potential energy of an electron in the field of the mode, per unit of phonon amplitude. It belongs to the mode and to the charge, not to the electron's motion. The static charges were a means of measuring it. What the argument does need is a long wavelength, so that $\varepsilon_\infty$ and $\varepsilon_s$ may be taken independent of $q$, and a single polar mode that carries the whole ionic response.

**Q.** Then write the rate, and show where the two processes differ.

**A.** The operator $a_{\mathbf q}$ takes the electron from $\mathbf k$ to $\mathbf k+\mathbf q$ and removes a phonon. For $n$ phonons in the mode its squared matrix element is $M_q^2n$. The operator $a^\dagger_{\mathbf q}$ takes the electron to $\mathbf k-\mathbf q$ and adds a phonon, with squared matrix element $M_q^2(n+1)$. Both are linear in $n$, so the thermal average replaces $n$ by $N$. Fermi's golden rule gives

$$W=\frac{2\pi}{\hbar}\sum_{\mathbf q}M_q^2\Big[N\,\delta(E_{\mathbf k+\mathbf q}-E-\hbar\omega)+(N+1)\,\delta(E_{\mathbf k-\mathbf q}-E+\hbar\omega)\Big].$$

The extra 1 in $N+1$ is spontaneous emission, which survives at zero temperature.

**Q.** The sum is three-dimensional and the delta functions contain both length and angle. For emission, a given direction of $\mathbf q$ may even allow two lengths. How do you avoid counting wrongly?

**A.** I fix the length $q$ first and integrate over the angle $\theta$ between $\mathbf k$ and $\mathbf q$. The energy change of the electron is

$$E_{\mathbf k\pm\mathbf q}-E=\frac{\hbar^2q^2}{2m}\pm\frac{\hbar^2kq}{m}\cos\theta,$$

which is linear in $\cos\theta$. At fixed $q$ there is thus at most one solution. The delta function contributes the inverse of the slope's magnitude:

$$\int_{-1}^{1}d(\cos\theta)\,\delta(\ldots)=\frac{m}{\hbar^2kq}$$

if the solution lies inside the interval, and zero otherwise. Now replace the sum by $V/(2\pi)^3$ times an integral. The azimuth gives $2\pi$, and each process, before its factor $N$ or $N+1$, contributes

$$\frac{2\pi}{\hbar}\,\frac{V}{8\pi^3}\,2\pi\int q^2dq\;\frac{e^2\hbar\omega\kappa}{2\varepsilon_0Vq^2}\,\frac{m}{\hbar^2kq}
=\frac{e^2\omega\kappa m}{4\pi\varepsilon_0\hbar^2k}\int\frac{dq}{q}.$$

The volume cancels. The $q^2$ of the volume element cancels the $1/q^2$ of the coupling, and the angular integral leaves $1/q$.

**Q.** A logarithm, then. It diverges at both ends unless you have limits.

**A.** Energy conservation supplies them. The final wavevector has a fixed length $k'$, given by

$$k'^2=k^2\pm\frac{2m\omega}{\hbar},$$

with plus for absorption and minus for emission. Since $\mathbf q$ is, up to sign, the difference between $\mathbf k'$ and $\mathbf k$, its length runs from $|k-k'|$ (final direction parallel to the initial one) to $k+k'$ (antiparallel). Every value between is reached at one angle. Hence

$$\int\frac{dq}{q}=\ln\frac{k+k'}{|k-k'|}.$$

The lower limit is nonzero because the phonon energy is nonzero: the electron cannot change its energy by $\hbar\omega$ without changing its wavevector.

**Q.** And where do inverse hyperbolic sines enter?

**A.** Multiply numerator and denominator by $k+k'$. The denominator becomes $|k^2-k'^2|=2m\omega/\hbar$, and with $E'=\hbar^2k'^2/2m$,

$$\frac{k+k'}{|k-k'|}=\frac{(k+k')^2}{2m\omega/\hbar}=\left(\sqrt{\frac{E}{\hbar\omega}}+\sqrt{\frac{E'}{\hbar\omega}}\right)^2.$$

Compare this with $\operatorname{asinh}x=\ln\left(x+\sqrt{x^2+1}\right)$.

For absorption $E'=E+\hbar\omega$. With $x=\sqrt{E/\hbar\omega}$ the second root is $\sqrt{x^2+1}$, so the logarithm is $2\operatorname{asinh}\sqrt{E/\hbar\omega}$.

For emission $E'=E-\hbar\omega$. Now take $x=\sqrt{E/\hbar\omega-1}$, the second root; the first is $\sqrt{x^2+1}$. The logarithm is $2\operatorname{asinh}\sqrt{E/\hbar\omega-1}$.

It remains to tidy the prefactor. Define the dimensionless Fröhlich constant

$$\alpha=\frac{e^2\kappa}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}},\qquad\text{so that}\qquad \frac{e^2\kappa}{4\pi\varepsilon_0\hbar}=\alpha\sqrt{\frac{2\hbar\omega}{m}}.$$

Since $m/\hbar k=\sqrt{m/2E}$, the prefactor times the 2 from the logarithm is

$$2\omega\,\alpha\sqrt{\frac{2\hbar\omega}{m}}\sqrt{\frac{m}{2E}}=2\alpha\omega\sqrt{\frac{\hbar\omega}{E}}.$$

The rate is therefore

$$W=2\alpha\omega\sqrt{\frac{\hbar\omega}{E}}\left[N\operatorname{asinh}\sqrt{\frac{E}{\hbar\omega}}+(N+1)\,\Theta(E-\hbar\omega)\operatorname{asinh}\sqrt{\frac{E}{\hbar\omega}-1}\right],$$

where $\Theta$ is 1 for positive argument and 0 for negative.

**Q.** You slipped in a step function. Below $\hbar\omega$ the square root is imaginary; did you just forbid the embarrassing case by hand?

**A.** No. The step function records whether the delta function has a solution. For emission, energy conservation reads

$$\frac{\hbar^2q^2}{2m}-\frac{\hbar^2kq}{m}\cos\theta+\hbar\omega=0
\quad\Longrightarrow\quad
\cos\theta=\frac{1}{2k}\left(q+\frac{q_0^2}{q}\right),\qquad q_0^2=\frac{2m\omega}{\hbar}.$$

Because $(q-q_0)^2\ge0$, we have $q+q_0^2/q\ge2q_0$. So

$$\cos\theta\ge\frac{q_0}{k}=\sqrt{\frac{\hbar\omega}{E}}.$$

If $E<\hbar\omega$, the right side exceeds 1 and no angle satisfies the condition. Every term in the emission sum is zero before any integral is done, whatever the size of $M_q$. In terms of energy, the final electron would need kinetic energy $E-\hbar\omega<0$, and the band has no such state.

A direct numerical integration of the golden rule, with the delta function replaced by a Gaussian of standard deviation 1 meV, tests this. For the example below it gives an emission rate of $4.6\times10^{-46}\ \mathrm{s^{-1}}$ at $E=20$ meV (a finer angular grid moves this to about $4.4\times10^{-46}\ \mathrm{s^{-1}}$). The remnant is the Gaussian's tail: the energy mismatch there is at least $36-20=16$ meV, or 16 standard deviations. The same integration, for absorption at 20 and 100 meV and emission at 50 and 100 meV, agrees with the formula to a relative $2.2\times10^{-4}$ or better.

**Q.** What happens at the threshold itself? Does the rate jump?

**A.** It does not jump. Put $E=\hbar\omega(1+\delta)$ with small positive $\delta$. Then $\sqrt{\hbar\omega/E}\to1$ and $\operatorname{asinh}\sqrt\delta\approx\sqrt\delta$, so

$$W_{\rm em}\approx2\alpha\omega(N+1)\sqrt\delta.$$

Emission starts from zero with infinite slope. The square root reflects the final density of states, proportional to $\sqrt{E'}$: the final states lie on a sphere that shrinks to a point at threshold. There $q$ tends to $k$, so the coupling stays finite and cannot offset the loss of states.

**Q.** At the other end, the prefactor diverges as $E\to0$. Does a resting electron scatter infinitely often?

**A.** No, because the absorption term compensates. For small $x$, $\operatorname{asinh}x\approx x$, so

$$W\to2\alpha\omega\sqrt{\frac{\hbar\omega}{E}}\,N\sqrt{\frac{E}{\hbar\omega}}=2\alpha\omega N.$$

A resting electron can still absorb a phonon, which lifts it to energy $\hbar\omega$, where there are states.

For $E\gg\hbar\omega$, use $\operatorname{asinh}x\approx\ln 2x$ in both terms:

$$W\approx\alpha\omega(2N+1)\sqrt{\frac{\hbar\omega}{E}}\,\ln\frac{4E}{\hbar\omega}.$$

The root wins over the logarithm and the rate eventually falls. The angular integral shows why: at a given $q$ it is proportional to $1/k$, so a faster electron has fewer final states at each of the small wavevector changes that the $1/q^2$ coupling favours.

**Q.** Absorption and emission carry different arguments. Can they keep electrons in thermal equilibrium?

**A.** They can. Consider absorption from $E$ to $E+\hbar\omega$ and the reverse emission. The density of states is proportional to the square root of the energy, so compare

$$\sqrt E\,W_{\rm abs}(E)=2\alpha\omega\sqrt{\hbar\omega}\,N\operatorname{asinh}\sqrt{E/\hbar\omega},$$

$$\sqrt{E+\hbar\omega}\,W_{\rm em}(E+\hbar\omega)=2\alpha\omega\sqrt{\hbar\omega}\,(N+1)\operatorname{asinh}\sqrt{E/\hbar\omega}.$$

The inverse hyperbolic sines coincide, because emission from $E+\hbar\omega$ has argument $(E+\hbar\omega)/\hbar\omega-1=E/\hbar\omega$ under the root. The ratio of the two lines is $N/(N+1)=e^{-\hbar\omega/k_BT}$. A Boltzmann population is smaller at the upper energy by that same factor, so the upward and downward flows balance.

**Q.** Give me numbers for something recognizable.

**A.** Take conduction electrons in lightly doped GaAs, with rough typical parameters: $m=0.067\,m_e$, $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$, $\hbar\omega=36$ meV and $T=300$ K. These give $\kappa=1/10.9-1/12.9=0.0142$, $\alpha=0.0716$, $N=0.3306$ and $\omega=5.469\times10^{13}\ \mathrm{s^{-1}}$. Hence $2\alpha\omega=7.83\times10^{12}\ \mathrm{s^{-1}}$.

For an electron at 0.100 eV, $\hbar\omega/E=0.36$ and its root is 0.6. The prefactor is $0.6\times7.83\times10^{12}=4.70\times10^{12}\ \mathrm{s^{-1}}$. The inverse hyperbolic sines are

$$\operatorname{asinh}\tfrac53=1.2838,\qquad \operatorname{asinh}\tfrac43=\ln\left(\tfrac43+\tfrac53\right)=\ln3=1.0986.$$

Therefore

$$W_{\rm abs}=4.70\times10^{12}\times0.3306\times1.2838=1.99\times10^{12}\ \mathrm{s^{-1}},$$

$$W_{\rm em}=4.70\times10^{12}\times1.3306\times1.0986=6.87\times10^{12}\ \mathrm{s^{-1}}.$$

The total is $8.86\times10^{12}\ \mathrm{s^{-1}}$, which means an average wait of 113 fs for the next event while the electron stays at this energy. Emission leads although its inverse hyperbolic sine is the smaller, because $N+1$ is about four times $N$. The emitted wavevectors lie within 53° of $\mathbf k$, as $\cos\theta\ge0.6$ requires.

**Q.** And across the threshold?

**A.** With all parameters held fixed except $E$, the rates in units of $10^{12}\ \mathrm{s^{-1}}$ are:

| $E$ (meV) | absorption | emission | total |
|---|---|---|---|
| 20 | 2.39 | 0 | 2.39 |
| 36 | 2.28 | 0 | 2.28 |
| 37 | 2.27 | 1.70 | 3.98 |
| 50 | 2.20 | 5.21 | 7.41 |
| 100 | 1.99 | 6.87 | 8.86 |
| 200 | 1.75 | 6.64 | 8.39 |

One meV above threshold, emission already supplies over 40% of the total. The square-root law gives $7.83\times1.3306\times\sqrt{1/36}=1.74$ there, 2% above the full formula.

Temperature acts through $N$. At 0.100 eV, with mass, permittivities and phonon energy held fixed, the total rate is $5.2\times10^{12}\ \mathrm{s^{-1}}$ at 77 K and $1.12\times10^{13}\ \mathrm{s^{-1}}$ at 400 K. Cooling cannot remove spontaneous emission.

**Q.** A real crystal has no perfectly sharp threshold. How far do you trust that zero?

**A.** It is a lowest-order result for sharp energies. An electron that scatters at rate $W$ has an energy uncertainty of order $\hbar W$, which is 1.5 meV at 36 meV and 5.8 meV at 100 meV. The onset should therefore be blurred over roughly a few meV. Well below threshold, emission should remain small compared with absorption, though not strictly zero; within a few meV of it, the formula claims more sharpness than it can support.

The coupling also lowers the band edge. To second order the shift is $\alpha\hbar\omega=2.6$ meV at zero temperature, and thermal phonons multiply it by $N+1$, which makes it about 3.4 meV at 300 K. Counting kinetic energy from the lowered edge removes most of this shift near the band bottom, but not all of it near threshold: at zero temperature, and to the same order, the lowering grows with energy and reaches $\pi/2$ times its edge value at $E=\hbar\omega$.

**Q.** What else would move your number in a real sample or device?

**A.** The parameters are ordinary for GaAs, and a time of order 0.1 ps is the rough size found for LO-phonon emission there. For electron and donor densities of $10^{16}\ \mathrm{cm^{-3}}$, the corrections to $W$ at 0.100 eV are small. A static screening estimate lowers it by about 4%; this overstates the effect, since the plasma energy, 4.3 meV with $\varepsilon_\infty$ and 4.0 meV with $\varepsilon_s$, is far below 36 meV and the electrons follow the phonon field poorly. At the longest wavelengths their delayed response can even strengthen the field slightly, so the 4% is a generous estimate of the size, not a correction to apply. Final-state occupation is about 2.3% at the band edge. Nonparabolicity of 0.6 per eV, with the matching change in the Bloch overlap, barely changes $W$ at 0.1 eV but raises it by about 5% at 0.2 eV. The field in a device can carry electrons out of this energy range. A straight flight along the field gains one phonon energy between LO events when $F=\hbar\omega W/ev=4.4$ kV/cm, with $v=7.25\times10^5$ m/s. Absorptions give energy back, so the net loss $\hbar\omega(W_{\rm em}-W_{\rm abs})$ is already matched at about 2.4 kV/cm. At such fields electrons can reach energies where the band correction matters, and above roughly 0.3 eV satellite valleys open channels absent from this model. Heavier doping calls for a new screening calculation.

**Q.** You also assumed equilibrium phonons. Hot electrons emit many.

**A.** Then $N$ rises in the modes they emit into. If it rose equally in all the modes involved, the change at 0.100 eV would be

$$\Delta W=4.70\times10^{12}\,(1.2838+1.0986)\,\Delta N=1.12\times10^{13}\,\Delta N\ \mathrm{s^{-1}}.$$

An increase of 0.1 in $N$ would raise the total rate by about 13%. Part of that is reabsorption, so a higher scattering rate does not mean faster cooling.

**Q.** Is $W$ at least the electron's whole scattering rate, so that I can put it into a mobility?

**A.** No, on both counts. At 0.100 eV, acoustic phonons, taken with a deformation potential of 8 eV and a longitudinal elastic constant of 140 GPa, add about $3.4\times10^{11}\ \mathrm{s^{-1}}$, roughly 4% of $W$. Ionized donors, treated as screened charges to lowest order, add $9.2\times10^{12}\ \mathrm{s^{-1}}$, about as much as the LO phonons themselves. Most of those collisions barely turn the electron: weighted by the loss of forward momentum, the impurity rate is $8.7\times10^{10}\ \mathrm{s^{-1}}$, about a hundred times smaller. These donor rates are rough, since the screening length of 43 nm is about equal to the donor spacing of 46 nm. The other electrons and their plasma oscillations add a further rate of order $10^{13}\ \mathrm{s^{-1}}$ at this density.

The same distinction applies to LO scattering. $W$ counts every event equally, while a mobility needs the momentum lost, and here also the energy exchanged. $1/W$ is the mean wait for the next LO event at a given energy; a transport calculation must keep the angle and energy of each one. The remaining values are in the numerical output.

## Numbers as computed

```
INPUTS (rough GaAs-like values)
effective mass = 0.067 m_e
eps_inf = 10.9, eps_s = 12.9
LO phonon energy = 0.036 eV; temperature = 300 K
electron and donor density = 1.0e+16 cm^-3
DERIVED
1/eps_inf - 1/eps_s = 0.01422
omega = 5.469e+13 s^-1
Froehlich alpha = 0.0716
phonon occupation N = 0.3306
2 alpha omega = 7.829e+12 s^-1
zero-energy limit of rate = 2.588e+12 s^-1
RATES: E (eV), absorption, emission, total (s^-1)
0.010  2.481e+12  0.000e+00  2.481e+12
0.020  2.394e+12  0.000e+00  2.394e+12
0.035  2.287e+12  0.000e+00  2.287e+12
0.036  2.281e+12  0.000e+00  2.281e+12
0.037  2.275e+12  1.705e+12  3.980e+12
0.040  2.257e+12  3.236e+12  5.493e+12
0.050  2.201e+12  5.206e+12  7.407e+12
0.100  1.994e+12  6.867e+12  8.861e+12
0.200  1.749e+12  6.639e+12  8.388e+12
ELECTRON AT 0.100 eV
k = 0.4193 nm^-1; speed = 7.246e+05 m/s
final k: emission 0.3355, absorption 0.4890 nm^-1
emission q from 0.0839 to 0.7548 nm^-1
absorption q from 0.0697 to 0.9084 nm^-1
largest angle between k and emitted q = 53.13 degrees
asinh term, absorption = 1.2838
asinh term, emission = 1.0986
prefactor = 4.698e+12 s^-1
mean time between LO events = 112.9 fs
total rate at 77 K = 5.210e+12 s^-1
total rate at 300 K = 8.861e+12 s^-1
total rate at 400 K = 1.124e+13 s^-1
TESTS
largest golden-rule quadrature deviation = 2.2e-04 (relative)
quadrature emission rate at 0.020 eV = 4.6e-46 s^-1
NEGLECTED EFFECTS (at 0.100 eV unless stated)
nonparabolicity 0.6/eV, E=0.1 eV: -0.1 %
nonparabolicity 0.6/eV, E=0.2 eV: +4.6 %
static screening, strong estimate: -4.0 %
plasma energy = 4.35 meV
band-edge state occupation = 2.3 %
hbar W: at 0.036 eV 1.50 meV, at 0.100 eV 5.83 meV
polaron lowering of band edge = 2.58 meV
acoustic rate (Xi=8 eV, c_l=140 GPa) = 3.38e+11 s^-1
impurity scattering rate, all angles = 9.19e+12 s^-1
impurity momentum-relaxation rate = 8.75e+10 s^-1
largest q / (2 pi/a), a=0.57 nm: 0.082
energy after absorption = 0.136 eV; satellite valleys at 0.3 eV
field giving one LO energy per free path = 4.40 kV/cm
```
